# Constant-stress and constant-strain permittivity: the piezoelectric difference: a program that tests the result

```python
"""Static permittivity at constant stress minus that at constant strain.

Result under test:  eps_stress - eps_strain = e C^-1 e^T  (over eps0 if relative),
  e = dD/d(strain) at fixed field, ions relaxed (proper piezoelectric tensor),
  C = d(stress)/d(strain) at fixed field, ions relaxed (stiffness).
It vanishes in centrosymmetric crystals at zero bias.  Field and D are referred
to the undeformed body (voltage/original thickness, charge/original area).
Test lattice: cation, anion core, anion shell joined by nonlinear springs, in
Hartree atomic units.  Device example: rough constants of polar hafnia.
Voigt order: 11, 22, 33, 23, 13, 12, with engineering shear strains.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0, physical_constants

FOUR_PI = 4 * np.pi
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
STEP = 1e-5              # finite-difference step for fields, strains, positions
EDGE = 6.0               # cubic cell edge, bohr
K_CATION = 0.02          # cation-cation spring, hartree/bohr^2
K_BOND = 0.05            # cation-shell spring at the unshifted bond length
K_SHELL = 1.0            # core-shell spring
SOFTENING = 0.3          # cubic anharmonicity, 1/bohr
SHIFT = 0.6              # polar shift of the anion along z, bohr
ZERO = np.zeros(3)


class Lattice:
    """Cells stacked along x; shifts[c] moves the anion of cell c along z."""

    def __init__(self, shifts):
        n = len(shifts)
        springs = []
        for c, shift in enumerate(shifts):
            cation, shell = 3 * c, 3 * c + 2
            springs += [(cation, 3 * ((c + 1) % n), (EDGE, 0, 0), K_CATION),
                        (cation, cation, (0, EDGE, 0), K_CATION),
                        (cation, cation, (0, 0, EDGE), K_CATION)]
            for sx, sy, sz in itertools.product((-0.5, 0.5), repeat=3):
                v = (sx * EDGE, sy * EDGE, sz * EDGE - shift)
                stretch = np.linalg.norm(v) - np.sqrt(0.75) * EDGE
                springs.append((shell, 3 * ((c + (sx > 0)) % n), v,
                                K_BOND * np.exp(-stretch)))
        self.start = np.array([s[0] for s in springs])
        self.end = np.array([s[1] for s in springs])
        self.vector = np.array([s[2] for s in springs], float)
        self.k = np.array([s[3] for s in springs])
        self.length = np.linalg.norm(self.vector, axis=1)
        self.charge = np.tile([2.0, 1.0, -3.0], n)
        self.volume = n * EDGE**3
        self.size = 3 * (3 * n - 1)          # first cation is held fixed
        self.inner = list(range(self.size))
        self.strain = list(range(self.size, self.size + 6))
        self.rest = np.zeros(self.size + 6)

    def unpack(self, x):
        moves = np.concatenate([np.zeros(3), x[:self.size]]).reshape(-1, 3)
        y = x[self.size:]
        return moves, np.eye(3) + y[VOIGT] + np.diag(y[:3])

    def enthalpy(self, x, field):
        w, metric = self.unpack(x)
        v = self.vector + w[self.end] - w[self.start]
        s = np.sqrt(((v @ metric) * v).sum(axis=1)) - self.length
        u = w[2::3] - w[1::3]
        elastic = (self.k * s * s / 2 * (1 - SOFTENING * s)).sum()
        elastic = elastic + K_SHELL / 2 * ((u @ metric) * u).sum()
        vacuum = (np.sqrt(np.linalg.det(metric))
                  * (field @ np.linalg.inv(metric) @ field) / (2 * FOUR_PI))
        return elastic - field @ (self.charge @ w) - self.volume * vacuum

    def displacement(self, x, field):
        w, metric = self.unpack(x)
        return (self.charge @ w / self.volume + np.sqrt(np.linalg.det(metric))
                * (np.linalg.inv(metric) @ field) / FOUR_PI)

    def gradient(self, x, field, which):
        """Complex-step derivative of the enthalpy, free of cancellation."""
        out = np.zeros(len(which))
        for n, p in enumerate(which):
            z = x.astype(complex)
            z[p] += 1e-20j
            out[n] = self.enthalpy(z, field).imag / 1e-20
        return out

    def relax(self, x, field, free):
        """Make the enthalpy stationary in the coordinates listed in free."""
        x = x.copy()
        hessian = np.zeros((len(free), len(free)))
        for n, p in enumerate(free):
            for sign in (1, -1):
                z = x.copy()
                z[p] += sign * STEP
                hessian[:, n] += sign * self.gradient(z, field, free) / (2 * STEP)
        for _ in range(25):
            g = self.gradient(x, field, free)
            if np.abs(g).max() < 1e-14:
                break
            x[free] -= np.linalg.solve(hessian, g)
        assert np.abs(self.gradient(x, field, free)).max() < 1e-13
        return x


def permittivity(lat, x0, bias, free):
    """Relative permittivity from its definition, dD/d(field)."""
    out = np.zeros((3, 3))
    for a in range(3):
        for sign in (1, -1):
            field = bias + sign * STEP * np.eye(3)[a]
            x = lat.relax(x0, field, free)
            out[:, a] += sign * lat.displacement(x, field) / (2 * STEP)
    return FOUR_PI * out


def coupling_and_stiffness(lat, x0, bias, slow, fast):
    """dD/dY and d2h/dY2 for slow coordinates Y, fast ones relaxed."""
    m = np.zeros((3, len(slow)))
    k = np.zeros((len(slow), len(slow)))
    for n, p in enumerate(slow):
        for sign in (1, -1):
            x = x0.copy()
            x[p] += sign * STEP
            x = lat.relax(x, bias, fast)
            m[:, n] += sign * lat.displacement(x, bias) / (2 * STEP)
            k[:, n] += sign * lat.gradient(x, bias, slow) / (2 * STEP * lat.volume)
    return m, k


def contraction(m, k):
    return m @ np.linalg.solve(k, m.T)


def film_rise(normal, e, c):
    """Rise for a film clamped in its plane, free along its normal."""
    v = np.einsum('i,ikl,l->k', normal, e[:, VOIGT], normal)
    c4 = c[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]
    acoustic = np.einsum('ijkl,j,l->ik', c4, normal, normal)
    return v @ np.linalg.solve(acoustic, v)


def film_rise_constrained(normal, e, c):
    """Same rise from elastic equilibrium with tangential strains held at zero."""
    t = np.linalg.svd(normal[None, :])[2][1:]
    rows = []
    for a, b in ((t[0], t[0]), (t[1], t[1]), (t[0], t[1])):
        rows.append([a[0]*b[0], a[1]*b[1], a[2]*b[2], (a[1]*b[2] + a[2]*b[1]) / 2,
                     (a[0]*b[2] + a[2]*b[0]) / 2, (a[0]*b[1] + a[1]*b[0]) / 2])
    rows = 100 * np.array(rows)              # scaled for good conditioning
    system = np.block([[c, rows.T], [rows, np.zeros((3, 3))]])
    load = normal @ e
    return load @ np.linalg.solve(system, np.concatenate([load, np.zeros(3)]))[:6]


def piezo_count(generators):
    """Number of piezoelectric constants left by averaging over a point group."""
    members = [np.eye(3, dtype=int)]
    for g in members:                        # the list grows until it closes
        for h in generators:
            new = g @ np.array(h)
            if not any(np.array_equal(new, old) for old in members):
                members.append(new)
    average = sum(np.kron(g, np.kron(g, g)) for g in members) / len(members)
    unit = np.eye(27)
    swap = unit.reshape(3, 3, 3, 27).transpose(0, 2, 1, 3).reshape(27, 27)
    return int(round(np.trace(average @ (unit + swap) / 2)))


# ---- polar lattice: electrons, then ions, then strain are released ----
polar = Lattice([SHIFT])
core, shell = [0, 1, 2], [3, 4, 5]
eps_inf = permittivity(polar, polar.rest, ZERO, shell)
eps_strain = permittivity(polar, polar.rest, ZERO, polar.inner)
eps_stress = permittivity(polar, polar.rest, ZERO, polar.inner + polar.strain)
ionic = FOUR_PI * contraction(*coupling_and_stiffness(
    polar, polar.rest, ZERO, core, shell))
assert np.allclose(eps_strain - eps_inf, ionic, atol=1e-6)
e_lat, c_lat = coupling_and_stiffness(
    polar, polar.rest, ZERO, polar.strain, polar.inner)
rise = FOUR_PI * contraction(e_lat, c_lat)
assert np.linalg.eigvalsh((c_lat + c_lat.T) / 2).min() > 0
assert rise[2, 2] > 1e-3
assert np.allclose(eps_stress - eps_strain, rise, atol=1e-6)

# films clamped in plane, normals along z and x
s = polar.strain
for axis, loose in ((2, [s[2], s[3], s[4]]), (0, [s[0], s[4], s[5]])):
    eps_film = permittivity(polar, polar.rest, ZERO, polar.inner + loose)
    direct = eps_film[axis, axis] - eps_strain[axis, axis]
    assert abs(direct - FOUR_PI * film_rise(np.eye(3)[axis], e_lat, c_lat)) < 1e-6

# field-induced strain, and the derivative of the laboratory polarization
p_spont = -2.0 * SHIFT / polar.volume
lab_slope, d_direct = 0.0, np.zeros(6)
for sign in (1, -1):
    x = polar.relax(polar.rest, sign * STEP * np.eye(3)[2],
                    polar.inner + polar.strain)
    w, metric = polar.unpack(x)
    reduced = p_spont + (polar.charge @ w)[2] / polar.volume
    lab = reduced * np.sqrt(metric[2, 2] / np.linalg.det(metric))
    lab_slope += sign * lab / (2 * STEP)
    d_direct += sign * x[polar.size:] / (2 * STEP)
d_lat = np.linalg.solve(c_lat, e_lat[2])
assert np.allclose(d_direct, d_lat, atol=1e-5 * np.abs(d_lat).max())
in_plane = np.array([1.0, 1, 0, 0, 0, 0])
lab_rise = 1 + FOUR_PI * lab_slope - eps_strain[2, 2]
assert abs(lab_rise - FOUR_PI * (e_lat[2] - p_spont * in_plane) @ d_lat) < 1e-6
assert abs(lab_rise - rise[2, 2]) > 1e-4

# ---- antipolar lattice: centrosymmetric, yet its anions move under strain ----
anti = Lattice([SHIFT, -SHIFT])
e_anti, _ = coupling_and_stiffness(anti, anti.rest, ZERO, anti.strain, anti.inner)
anti_strain = permittivity(anti, anti.rest, ZERO, anti.inner)
anti_stress = permittivity(anti, anti.rest, ZERO, anti.inner + anti.strain)
anti_rise = np.abs(anti_stress - anti_strain).max()
x = anti.rest.copy()
x[anti.strain[2]] = STEP
w, _ = anti.unpack(anti.relax(x, ZERO, anti.inner))
move_1, move_2 = w[1, 2] / STEP, w[4, 2] / STEP
assert np.abs(e_anti).max() < 1e-7 and anti_rise < 1e-6
assert abs(move_1) > 0.01 and abs(move_1 + move_2) < 1e-3 * abs(move_1)

# ---- centrosymmetric lattice under bias: the difference grows as bias^2 ----
centric = Lattice([0.0])
slope = 0.0
for sign in (1, -1):
    x = centric.rest.copy()
    x[centric.strain[2]] = sign * 1e-3
    slope += sign * permittivity(centric, x, ZERO, centric.inner)[2, 2] / 2e-3
bias_rises = []
biases = (5e-4, 1e-3)
for strength in biases:
    bias = np.array([0, 0, strength])
    everything = centric.inner + centric.strain
    x0 = centric.relax(centric.rest, bias, everything)
    m, k = coupling_and_stiffness(centric, x0, bias, centric.strain, centric.inner)
    direct = (permittivity(centric, x0, bias, everything)
              - permittivity(centric, x0, bias, centric.inner))[2, 2]
    formula = FOUR_PI * contraction(m, k)[2, 2]
    assert abs(direct - formula) < 5e-3 * formula
    assert abs(m[2, 2] - strength * slope / FOUR_PI) < 0.02 * abs(m[2, 2])
    bias_rises.append(direct)
bias_ratio = bias_rises[1] / bias_rises[0]
assert abs(bias_ratio - 4) < 0.1

# ---- point groups ----
mirror_x, mirror_y = np.diag([-1, 1, 1]), np.diag([1, -1, 1])
two_z, inversion = np.diag([-1, -1, 1]), -np.eye(3, dtype=int)
four_z = [[0, -1, 0], [1, 0, 0], [0, 0, 1]]
three_111 = [[0, 0, 1], [1, 0, 0], [0, 1, 0]]
count_mm2 = piezo_count([mirror_x, mirror_y])
count_inv = piezo_count([inversion])
count_2m = piezo_count([two_z, inversion])
count_432 = piezo_count([four_z, three_111])
assert (count_mm2, count_inv, count_2m, count_432) == (5, 0, 0, 0)

# ---- device example: rough typical constants of polar orthorhombic hafnia ----
c_film = np.diag([410.0, 400, 390, 95, 95, 140])            # GPa
c_film[0, 1] = c_film[1, 0] = 160
c_film[0, 2] = c_film[2, 0] = 125
c_film[1, 2] = c_film[2, 1] = 135
e_film = np.zeros((3, 6))                                    # C/m2
e_film[2, :3] = -1.3, -1.3, -1.4
e_film[0, 4], e_film[1, 3] = -0.2, 0.6
eps_clamped, p_s, thickness = 24.0, 0.5, 10e-9               # -, C/m2, m
gpa_eps0 = 1e9 * epsilon_0
assert np.linalg.eigvalsh(c_film).min() > 0
rise_free = contraction(e_film, c_film)[2, 2] / gpa_eps0
z_axis = np.eye(3)[2]
rise_film = film_rise(z_axis, e_film, c_film) / gpa_eps0
assert abs(rise_film - e_film[2, 2]**2 / c_film[2, 2] / gpa_eps0) < 1e-10
assert 0 < rise_film < rise_free
rng = np.random.default_rng(3)
for _ in range(20):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    one, two = film_rise(n, e_film, c_film), film_rise_constrained(n, e_film, c_film)
    assert abs(one - two) < 1e-9 * np.abs(e_film).max()**2
    assert one <= n @ contraction(e_film, c_film) @ n + 1e-12
d_free = np.linalg.solve(c_film, e_film[2]) * 1e3            # pm/V
d33_film = e_film[2, 2] / c_film[2, 2] * 1e3
rise_lab = (e_film[2] - p_s * in_plane) @ d_free * 1e-3 / gpa_eps0


def areal_capacitance(eps):
    return epsilon_0 * eps / thickness * 100                 # uF/cm2


def oxide_thickness(eps):
    return 3.9 * thickness / eps * 1e9                       # nm


# sizes of neglected effects, all from rough inputs
grueneisen, field_polar, field_mono = 2.5, 1e8, 2e8          # -, V/m, V/m
eps_mono, c33_mono = 18.0, 300.0
e_bias = epsilon_0 * 2 * grueneisen * eps_clamped * field_polar
bias_change = (1 + e_bias / abs(e_film[2, 2]))**2 - 1
e_mono = epsilon_0 * 2 * grueneisen * eps_mono * field_mono
rise_mono = e_mono**2 / c33_mono / gpa_eps0
cosines, weights = np.polynomial.legendre.leggauss(24)
angles = 2 * np.pi * np.arange(48) / 48
grain_rise = 0.0
for ct, weight in zip(cosines, weights):
    st = np.sqrt(1 - ct * ct)
    for phi in angles:
        n = np.array([st * np.cos(phi), st * np.sin(phi), ct])
        grain_rise += weight / 2 / 48 * film_rise(n, e_film, c_film) / gpa_eps0
temperature, pyro, heat, density = 358.0, 5e-5, 2.7e6, 1.0e4
thermal = temperature * pyro**2 / heat / epsilon_0
sound = np.sqrt(c_film[2, 2] * 1e9 / density)
film_frequency = sound / (4 * thickness) / 1e9
wafer, oxide, breakdown = 775e-6, 0.8e-9, 4.0
wafer_effect = (rise_free - rise_film) * thickness / wafer
depolarizing = p_s * oxide / (epsilon_0 * (
    3.9 * thickness + (eps_clamped + rise_film) * oxide)) / 1e8

au_field = physical_constants['atomic unit of electric field'][0] / 1e8
print("TEST LATTICE (Hartree atomic units; eps relative)")
print(f"polar: eps33 electronic         {eps_inf[2, 2]:.5f}")
print(f"polar: eps33 constant strain    {eps_strain[2, 2]:.5f}")
print(f"polar: eps33 constant stress    {eps_stress[2, 2]:.5f}")
print(f"polar: rise33 by definition     {eps_stress[2,2]-eps_strain[2,2]:.6f}")
print(f"polar: rise33 by contraction    {rise[2, 2]:.6f}")
print(f"polar: rise11 by definition     {eps_stress[0,0]-eps_strain[0,0]:.6f}")
print(f"polar: rise11 by contraction    {rise[0, 0]:.6f}")
print(f"polar: rise33 from lab P        {lab_rise:.6f}")
print(f"antipolar: anion 1 move/strain  {move_1:.4f} bohr")
print(f"antipolar: anion 2 move/strain  {move_2:.4f} bohr")
print(f"antipolar: largest rise         below 1e-6: {anti_rise < 1e-6}")
print(f"centric: lower bias             {biases[0] * au_field:.2f} MV/cm")
print(f"centric: rise33 at lower bias   {bias_rises[0]:.3e}")
print(f"centric: rise ratio, bias x2    {bias_ratio:.3f}")
print(f"piezo constants mm2, 2/m, 432   {count_mm2}, {count_2m}, {count_432}")
print("POLAR HAFNIA FILM (rough inputs)")
print(f"C11, C22, C33   {c_film[0,0]:.0f}, {c_film[1,1]:.0f}, {c_film[2,2]:.0f} GPa")
print(f"C12, C13, C23   {c_film[0,1]:.0f}, {c_film[0,2]:.0f}, {c_film[1,2]:.0f} GPa")
print(f"C44, C55, C66   {c_film[3,3]:.0f}, {c_film[4,4]:.0f}, {c_film[5,5]:.0f} GPa")
print(f"e31, e32, e33   {e_film[2,0]}, {e_film[2,1]}, {e_film[2,2]} C/m2")
print(f"e15, e24, P_s   {e_film[0,4]}, {e_film[1,3]}, {p_s} C/m2")
print(f"thickness                       {thickness * 1e9:.0f} nm")
print(f"eps33 clamped (input)           {eps_clamped:.2f}")
print(f"d31, d32, d33 free  {d_free[0]:.3f}, {d_free[1]:.3f}, {d_free[2]:.3f} pm/V")
print(f"d33 film                        {d33_film:.3f} pm/V")
print(f"rise, film on wafer             {rise_film:.3f}")
print(f"rise, free body                 {rise_free:.3f}")
print(f"eps33 film, free  {eps_clamped+rise_film:.3f}, {eps_clamped+rise_free:.3f}")
print(f"relative rise film, free  {100*rise_film/eps_clamped:.2f}, "
      f"{100*rise_free/eps_clamped:.2f} %")
print(f"free rise if lab P is used      {rise_lab:.3f}")
print(f"capacitance clamped, film  {areal_capacitance(eps_clamped):.3f}, "
      f"{areal_capacitance(eps_clamped + rise_film):.3f} uF/cm2")
print(f"oxide equivalent clamped, film  {oxide_thickness(eps_clamped):.3f}, "
      f"{oxide_thickness(eps_clamped + rise_film):.3f} nm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Grueneisen number               {grueneisen}")
print(f"polar: bias, induced e  {field_polar/1e8:.0f} MV/cm, {e_bias:.3f} C/m2")
print(f"polar: film rise, part from change in e alone: up to {100 * bias_change:.0f} %")
print(f"monoclinic: eps, C33            {eps_mono:.0f}, {c33_mono:.0f} GPa")
print(f"monoclinic: bias, induced e  {field_mono/1e8:.0f} MV/cm, {e_mono:.3f} C/m2")
print(f"monoclinic: rise under bias     {rise_mono:.4f}")
print(f"film rise, random grains        {grain_rise:.3f}")
print(f"temperature of use              {temperature:.0f} K")
print(f"pyroelectric coefficient        {pyro * 1e6:.0f} uC/(m2 K)")
print(f"heat capacity                   {heat / 1e6:.1f} MJ/(m3 K)")
print(f"isothermal minus adiabatic eps  {thermal:.3f}")
print(f"density, sound speed  {density/1e3:.0f} g/cm3, {sound:.0f} m/s")
print(f"film resonance, rigid wafer     {film_frequency:.0f} GHz")
print(f"wafer thickness                 {wafer * 1e6:.0f} um")
print(f"eps change, full-area electrode, unbent wafer as stiff as film  {wafer_effect:.1e}")
print(f"interfacial oxide               {oxide * 1e9:.1f} nm")
print(f"uncompensated depolarizing field {depolarizing:.1f} MV/cm")
print(f"breakdown field (input)         {breakdown:.0f} MV/cm")
print("done: every assertion held")
```

It prints:

```
TEST LATTICE (Hartree atomic units; eps relative)
polar: eps33 electronic         1.46549
polar: eps33 constant strain    2.92241
polar: eps33 constant stress    3.27397
polar: rise33 by definition     0.351557
polar: rise33 by contraction    0.351557
polar: rise11 by definition     0.119235
polar: rise11 by contraction    0.119235
polar: rise33 from lab P        0.168852
antipolar: anion 1 move/strain  -0.3851 bohr
antipolar: anion 2 move/strain  0.3851 bohr
antipolar: largest rise         below 1e-6: True
centric: lower bias             2.57 MV/cm
centric: rise33 at lower bias   3.309e-04
centric: rise ratio, bias x2    4.002
piezo constants mm2, 2/m, 432   5, 0, 0
POLAR HAFNIA FILM (rough inputs)
C11, C22, C33   410, 400, 390 GPa
C12, C13, C23   160, 125, 135 GPa
C44, C55, C66   95, 95, 140 GPa
e31, e32, e33   -1.3, -1.3, -1.4 C/m2
e15, e24, P_s   -0.2, 0.6, 0.5 C/m2
thickness                       10 nm
eps33 clamped (input)           24.00
d31, d32, d33 free  -1.756, -1.728, -2.429 pm/V
d33 film                        -3.590 pm/V
rise, film on wafer             0.568
rise, free body                 0.896
eps33 film, free  24.568, 24.896
relative rise film, free  2.37, 3.73 %
free rise if lab P is used      1.092
capacitance clamped, film  2.125, 2.175 uF/cm2
oxide equivalent clamped, film  1.625, 1.587 nm
NEGLECTED EFFECTS (rough inputs)
Grueneisen number               2.5
polar: bias, induced e  1 MV/cm, 0.106 C/m2
polar: film rise, part from change in e alone: up to 16 %
monoclinic: eps, C33            18, 300 GPa
monoclinic: bias, induced e  2 MV/cm, 0.159 C/m2
monoclinic: rise under bias     0.0096
film rise, random grains        0.213
temperature of use              358 K
pyroelectric coefficient        50 uC/(m2 K)
heat capacity                   2.7 MJ/(m3 K)
isothermal minus adiabatic eps  0.037
density, sound speed  10 g/cm3, 6245 m/s
film resonance, rigid wafer     156 GHz
wafer thickness                 775 um
eps change, full-area electrode, unbent wafer as stiff as film  4.2e-06
interfacial oxide               0.8 nm
uncompensated depolarizing field 7.7 MV/cm
breakdown field (input)         4 MV/cm
done: every assertion held
```
